# Why Poole-Frenkel slopes are compared with high-frequency permittivity: a numerical check

```python
"""Which permittivity does a Poole-Frenkel (PF) slope measure?

Result under test: the barrier lowering is beta*sqrt(E), beta=2*sqrt(k/eps).
A medium too slow to respond during escape gives eps_inf; a fast one gives
eps_static. A thermal average at a fixed plane also gives eps_static.
k = e^2/(4 pi eps0); E = field; K(t) = screened field of a core charge exposed
at t=0, relative to vacuum; r_m = saddle distance.
Internal units: nm, fs, eV, V/nm. Model values are rough and round.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import (solve_ivp, quad, simpson, trapezoid,
                             cumulative_trapezoid)
from scipy.optimize import minimize_scalar
from scipy.special import erf

coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
hbar = sc.hbar / sc.e * 1e15
temperature = 400.0
kT = sc.k * temperature / sc.e
mass_ratio = 0.5
mass = mass_ratio * sc.m_e * 1e12 / sc.e
eps_inf = 2.0
wavenumber = 2 * np.pi * sc.c * 100 * 1e-15      # rad/fs per cm^-1
damping_cm = 50.0
rock_cm, stretch_cm = 450.0, 1050.0
rock = (0.4, rock_cm * wavenumber, damping_cm * wavenumber)
stretch = (0.3, stretch_cm * wavenumber, damping_cm * wavenumber)
dipole = (0.3, 1.0e4)                          # strength, Debye time in fs
smear = 0.3                                    # carrier and core size, nm


def make_medium(modes, debye=None):
    """Partial fractions of 1/(s*eps(s)); returns static eps, poles, weights."""
    terms = [(d * w * w, np.array([1.0, g, w * w])) for d, w, g in modes]
    if debye is not None:
        terms.append((debye[0], np.array([debye[1], 1.0])))
    common = np.array([1.0])
    for _, denominator in terms:
        common = np.polymul(common, denominator)
    top = eps_inf * common
    for i, (strength, _) in enumerate(terms):
        others = np.array([strength])
        for j, (_, denominator) in enumerate(terms):
            if j != i:
                others = np.polymul(others, denominator)
        top = np.polyadd(top, others)
    poles = np.roots(top).astype(complex)
    weights = (np.polyval(common, poles)
               / (poles * np.polyval(np.polyder(top), poles)))
    return top[-1] / common[-1], poles, weights


def screened(medium, time):
    static, poles, weights = medium
    time = np.asarray(time, dtype=float)
    return 1 / static + np.sum(
        weights * np.exp(time[..., None] * poles), axis=-1).real


full = make_medium([rock, stretch], dipole)
ionic = make_medium([rock, stretch])
rock_only = make_medium([rock])
stretch_only = make_medium([stretch])
eps_static = full[0]


# Check the screened field against the polarization equations of motion.
def polarization_motion(t, y):
    p1, v1, p2, v2, p3 = y
    field = (1 - p1 - p2 - p3) / eps_inf
    return [v1, rock[1]**2 * (rock[0] * field - p1) - rock[2] * v1,
            v2, stretch[1]**2 * (stretch[0] * field - p2) - stretch[2] * v2,
            (dipole[0] * field - p3) / dipole[1]]


times = np.linspace(0, 100, 101)
solution = solve_ivp(polarization_motion, (0, 100), np.zeros(5),
                     t_eval=times, rtol=1e-9, atol=1e-11)
direct_field = (1 - solution.y[0] - solution.y[2] - solution.y[4]) / eps_inf
assert np.max(np.abs(direct_field - screened(full, times))) < 1e-6


def ballistic_path(field):
    """Escape path in the eps_inf potential, kinetic energy kT at saddle."""
    saddle = np.sqrt(coulomb / (eps_inf * field))
    rate = np.sqrt(2 * coulomb / (eps_inf * mass * saddle**3))
    speed = np.sqrt(2 * kT / mass)
    r = np.linspace(0, saddle, 20001)
    inverse_speed = np.sqrt(
        r / (speed**2 * r + rate**2 * saddle * (saddle - r)**2))
    t = cumulative_trapezoid(inverse_speed, r, initial=0)
    return saddle, rate, speed, r, t


def check_path(field):
    saddle, rate, speed, r, t = ballistic_path(field)
    inner = 0.05

    def newton(_, y):
        return [y[1], (field - coulomb / (eps_inf * y[0]**2)) / mass]

    def reached(_, y):
        return y[0] - inner
    reached.terminal = True
    run = solve_ivp(newton, (0, 200), [saddle, -speed], events=reached,
                    rtol=1e-9, atol=1e-11)
    assert len(run.t_events[0]) == 1
    expected = t[-1] - np.interp(inner, r, t)
    assert abs(run.t_events[0][0] / expected - 1) < 1e-4

    def potential(x):
        return -coulomb / (eps_inf * x) - field * x
    h = 1e-3
    curvature = (potential(saddle + h) - 2 * potential(saddle)
                 + potential(saddle - h)) / h**2
    assert abs(np.sqrt(-curvature / mass) / rate - 1) < 1e-4


# Find the smallest launch energy that lets a carrier escape without turning.
launch_radius = 0.3


def threshold(field, time_factor):
    static, poles, weights = full
    far = 4 * np.sqrt(coulomb / (eps_inf * field))

    def motion(t, y):
        response = 1 / static + np.sum(
            weights * np.exp(poles * (t * time_factor))).real
        return [y[1], (field - coulomb * response / y[0]**2) / mass]

    def turned(_, y):
        return y[1]
    turned.terminal = True
    turned.direction = -1

    def escaped(_, y):
        return y[0] - far
    escaped.terminal = True
    escaped.direction = 1

    low, high = 0.5, 2.5
    for _ in range(24):
        energy = (low + high) / 2
        run = solve_ivp(motion, (0, 3000),
                        [launch_radius, np.sqrt(2 * energy / mass)],
                        method="DOP853", events=(turned, escaped),
                        rtol=1e-8, atol=1e-10)
        assert run.status == 1
        if len(run.t_events[1]):
            high = energy
        else:
            low = energy
    assert low > 0.5 and high < 2.5
    return (low + high) / 2 - field * launch_radius


def permittivity_from_barrier(barrier, field):
    root = np.sqrt(field)
    low, high = 0.98 * root, 1.02 * root
    beta = -(barrier(high**2) - barrier(low**2)) / (high - low)
    return 4 * coulomb / beta**2


slow_eps = permittivity_from_barrier(lambda f: threshold(f, 1e-5), 0.1)
fast_eps = permittivity_from_barrier(lambda f: threshold(f, 1e7), 0.1)
assert abs(slow_eps / eps_inf - 1) < 2e-3
assert abs(fast_eps / eps_static - 1) < 5e-3

# Average over classical slow polarization at a fixed plane.
wave = np.linspace(0, 20, 4001)
normal = np.linspace(-16, 16, 3201)
gaussian = np.exp(-normal**2 / 2) / np.sqrt(2 * np.pi)
slow_share = 1 / eps_inf - 1 / eps_static


def reorganization(r):
    spectrum = (1 - np.sinc(wave * r / np.pi)) * np.exp(-(wave * smear)**2)
    return slow_share * coulomb * 2 / np.pi * simpson(spectrum, x=wave)


def plane_barrier(field):
    def energy(r):
        deviation = np.sqrt(2 * kT * reorganization(r))
        average = simpson(gaussian * np.exp(-deviation * normal / kT),
                          x=normal)
        return -coulomb / (eps_inf * r) - field * r - kT * np.log(average)
    best = minimize_scalar(lambda r: -energy(r), bounds=(1.2, 5),
                           method="bounded", options={"xatol": 1e-7})
    return -best.fun


plane_eps = permittivity_from_barrier(plane_barrier, 0.1)
assert abs(plane_eps / eps_static - 1) < 2e-3


def followed(medium, time):
    return ((1 / eps_inf - screened(medium, time))
            / (1 / eps_inf - 1 / medium[0]))


def wake_ratio(saddle, r, t):
    """Backward force of the carrier's own wake over the core attraction."""
    keep = saddle - r > 1e-3
    distance = saddle - r[keep]
    delay = t[-1] - t[keep]
    _, poles, weights = full
    memory = -np.sum(weights * poles
                     * np.exp(delay[:, None] * poles), axis=1).real
    pull = (erf(distance / (2 * smear)) / distance**2
            - np.exp(-distance**2 / (4 * smear**2))
            / (smear * np.sqrt(np.pi) * distance))
    force = -trapezoid(memory * pull, delay)
    return force * saddle**2 / screened(full, t[-1])


print(f"Temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"Effective mass: {mass_ratio:.2f} electron masses")
print(f"High-frequency permittivity: {eps_inf:.3f}")
print(f"Ionic-plus-electronic permittivity: {ionic[0]:.3f}")
print(f"Static permittivity: {eps_static:.3f}")
print(f"Rocking mode: {rock_cm:.0f} cm^-1, strength {rock[0]:.2f}")
print(f"Stretching mode: {stretch_cm:.0f} cm^-1, strength {stretch[0]:.2f}")
print(f"Ionic damping: {damping_cm:.0f} cm^-1")
print(f"Dipole: Debye time {dipole[1]/1000:.1f} ps, strength {dipole[0]:.2f}")
for label, eps in (("high-frequency", eps_inf), ("static", eps_static)):
    beta = 2 * np.sqrt(coulomb / eps) * np.sqrt(0.1)
    print(f"PF beta, {label}: {beta:.4f} eV/(MV/cm)^0.5")
    print(f"PF log slope, {label}: {beta/kT:.3f} (MV/cm)^-0.5")
print(f"Slope permittivity, slow-medium test: {slow_eps:.4f}")
print(f"Slope permittivity, fast-medium test: {fast_eps:.4f}")
print(f"Slope permittivity, fixed-plane thermal average: {plane_eps:.4f}")
wavelength = 2 * np.pi * hbar / np.sqrt(2 * np.pi * mass * kT)
print(f"Thermal wavelength: {wavelength:.2f} nm")
mobility_cm = 1.0
print(f"Assumed diffusive mobility: {mobility_cm:.1f} cm2/Vs")
print(f"Carrier/core smear for wake: {smear:.2f} nm")

for field in (0.1, 0.2):
    check_path(field)
    saddle, rate, speed, r, t = ballistic_path(field)
    transit = t[-1]
    response = float(screened(full, transit))
    without_dipole = float(screened(ionic, transit))
    # Removing the slow dipole must not change the crossing response.
    assert abs(response / without_dipole - 1) < 1e-3
    slope_eps = permittivity_from_barrier(lambda f: threshold(f, 1.0), field)
    diffusion = mobility_cm / 10 * kT
    diffusion_time = saddle**2 / (2 * diffusion)
    u = hbar * rate / kT
    assert u < 2 * np.pi
    half = u / 2
    tunnel = half / np.sin(half)
    decay = 2 * np.pi / u - 1
    numerical = quad(lambda x: np.exp(-x) / (1 + np.exp(-2*np.pi*x/u)),
                     -35 / decay, 0, epsabs=1e-10, limit=300)[0]
    numerical += quad(lambda x: np.exp(-x) / (1 + np.exp(-2*np.pi*x/u)),
                      0, 40, epsabs=1e-10, limit=300)[0]
    assert abs(numerical / tunnel - 1) < 1e-5
    lowering = 2 * np.sqrt(coulomb * field / eps_inf)
    tunnel_slope = 1.5 * (1 - half / np.tan(half)) * kT / lowering
    print(f"--- Field: {10*field:.1f} MV/cm ---")
    print(f"Saddle distance: {saddle:.3f} nm")
    print(f"Barrier lowering with eps_inf: {lowering:.4f} eV")
    print(f"Inverse saddle rate: {1/rate:.2f} fs")
    print(f"Ballistic transit time: {transit:.2f} fs")
    print(f"Rocking response / static: {followed(rock_only, transit):.3f}")
    print(f"Stretch response / static: {followed(stretch_only, transit):.3f}")
    print(f"Total ionic response / static: {followed(ionic, transit):.3f}")
    print(f"Instantaneous permittivity: {1/response:.4f}")
    print(f"Same without dipole: {1/without_dipole:.4f}")
    print(f"Threshold-slope permittivity, wake omitted: {slope_eps:.4f}")
    print(f"Wake force / core force: {wake_ratio(saddle, r, t):.3f}")
    print(f"Mobility for ballistic crossing: {10*transit/mass:.1f} cm2/Vs")
    print(f"Driftless diffusion time, upper estimate: {diffusion_time:.0f} fs")
    print(f"Permittivity then: {1/screened(full, diffusion_time):.4f}")
    print(f"Tunnelling rate factor, parabola along path only: {tunnel:.3f}")
    print(f"Tunnelling/PF slope, parabola along path only: {tunnel_slope:.3f}")

print("verified")
```

Printed output:

```
Temperature: 400 K; kT: 0.03447 eV
Effective mass: 0.50 electron masses
High-frequency permittivity: 2.000
Ionic-plus-electronic permittivity: 2.700
Static permittivity: 3.000
Rocking mode: 450 cm^-1, strength 0.40
Stretching mode: 1050 cm^-1, strength 0.30
Ionic damping: 50 cm^-1
Dipole: Debye time 10.0 ps, strength 0.30
PF beta, high-frequency: 0.5366 eV/(MV/cm)^0.5
PF log slope, high-frequency: 15.569 (MV/cm)^-0.5
PF beta, static: 0.4382 eV/(MV/cm)^0.5
PF log slope, static: 12.712 (MV/cm)^-0.5
Slope permittivity, slow-medium test: 2.0000
Slope permittivity, fast-medium test: 2.9988
Slope permittivity, fixed-plane thermal average: 3.0000
Thermal wavelength: 5.27 nm
Assumed diffusive mobility: 1.0 cm2/Vs
Carrier/core smear for wake: 0.30 nm
--- Field: 1.0 MV/cm ---
Saddle distance: 2.683 nm
Barrier lowering with eps_inf: 0.5366 eV
Inverse saddle rate: 6.18 fs
Ballistic transit time: 8.63 fs
Rocking response / static: 0.296
Stretch response / static: 1.225
Total ionic response / static: 0.794
Instantaneous permittivity: 2.5186
Same without dipole: 2.5182
Threshold-slope permittivity, wake omitted: 2.2396
Wake force / core force: 1.342
Mobility for ballistic crossing: 30.3 cm2/Vs
Driftless diffusion time, upper estimate: 1044 fs
Permittivity then: 2.7308
Tunnelling rate factor, parabola along path only: 1.546
Tunnelling/PF slope, parabola along path only: 0.093
--- Field: 2.0 MV/cm ---
Saddle distance: 1.897 nm
Barrier lowering with eps_inf: 0.7589 eV
Inverse saddle rate: 3.67 fs
Ballistic transit time: 5.62 fs
Rocking response / static: 0.131
Stretch response / static: 0.619
Total ionic response / static: 0.393
Instantaneous permittivity: 2.2270
Same without dipole: 2.2269
Threshold-slope permittivity, wake omitted: 2.1614
Wake force / core force: 0.353
Mobility for ballistic crossing: 19.8 cm2/Vs
Driftless diffusion time, upper estimate: 522 fs
Permittivity then: 2.7701
Tunnelling rate factor, parabola along path only: 5.044
Tunnelling/PF slope, parabola along path only: 0.363
verified
```
